\section*{T-matrix and bound states of a localised potential}

\textbf{Premises.} Let $H=H_0+V$, where $H_0$ and $V$ are bounded Hermitian operators. The potential acts within the span of $r$ orthonormal orbitals: with $P$ the projector on that span, $V=PVP$. The resolvents are
\begin{equation}
G_0(E)=(E-H_0)^{-1},\qquad G(E)=(E-H)^{-1}. \label{res}
\end{equation}
The $r\times r$ matrices of $G_0$ and $V$ in the chosen orbitals are called $g(E)$ and $v$. A gap is an open interval of real energies free of the spectrum of $H_0$; the half-lines below and above the whole spectrum count as gaps. Degeneracies are orbital, without spin.

\textbf{Result.} Where both resolvents exist,
\begin{equation}
G=G_0+G_0TG_0,\qquad T=V(1-G_0V)^{-1}. \label{T}
\end{equation}
An energy $E$ in a gap is a level of $H$ if and only if
\begin{equation}
\det[1-g(E)v]=0. \label{det}
\end{equation}
For a site-diagonal $sp^3$ potential at a site of $T_d$ symmetry, with nonzero strengths $V_s$ and $V_p$, this condition splits into
\begin{equation}
\frac1{V_s}=g_{A_1}(E)\quad\text{or}\quad \frac1{V_p}=g_{T_2}(E), \label{Td}
\end{equation}
and the second equation supplies three states. For two equal neighbouring impurities on a chain it splits into an even and an odd equation, which Problem 5 solves in closed form.

\subsection*{Problem 1. The T-matrix}

Let $E$ lie outside the spectra of $H_0$ and $H$. Prove \eqref{T}. Show also that $T=PTP$, and that the $r\times r$ matrix of $T$ is
\begin{equation}
\tau=v(1-gv)^{-1}. \label{tau}
\end{equation}

\textbf{Solution.} Factor out $E-H_0$:
\begin{equation}
E-H=(E-H_0)-V=(E-H_0)(1-G_0V). \label{fac}
\end{equation}
Hence $1-G_0V=G_0(E-H)$ is a product of invertible operators, and inverting \eqref{fac} gives $G=(1-G_0V)^{-1}G_0$. The identity $(1-X)^{-1}=1+X(1-X)^{-1}$ with $X=G_0V$ turns this into
\begin{equation}
G=G_0+G_0V(1-G_0V)^{-1}G_0,
\end{equation}
which is \eqref{T}.

The definition of $T$ gives $PT=T$, because $PV=V$. Multiplying it from the right by $1-G_0V$ gives $T=V+TG_0V$, and $VP=V$ then yields $TP=T$. So $T=PTP$.

Let $Q=1-P$. Since $VQ=0$, the operator $1-G_0V$ has the block form
\begin{equation}
1-G_0V=\begin{pmatrix}1-gv&0\\-QG_0Pv&1\end{pmatrix} \label{block}
\end{equation}
with respect to $P$ and $Q$. A block matrix of this form is invertible precisely when its upper left block is, so $1-gv$ is invertible here. The $P$ block of $T=V+TG_0V$ reads $\tau=v+\tau gv$, which is \eqref{tau}.

\subsection*{Problem 2. The determinant and the number of states}

Let $E$ lie in a gap. Prove \eqref{det}, and show that the degeneracy of the level equals the dimension of the null space of $1-gv$. Show that a vector $c$ of this null space belongs to the state
\begin{equation}
\psi=G_0(E)Vc,\qquad \langle\psi|\psi\rangle=-c^\dagger v\,g'(E)\,v\,c, \label{psi}
\end{equation}
where the prime means $d/dE$. Deduce that a channel in which $g$ and $v$ reduce to numbers $g_\alpha(E)$ and $v_\alpha\neq0$ has at most one level per gap, whose weight on the channel orbital is
\begin{equation}
w_\alpha=-\frac{1}{v_\alpha^2\,g_\alpha'(E)}. \label{w}
\end{equation}

\textbf{Solution.} In a gap $G_0(E)$ exists, so $H\psi=E\psi$ is equivalent to
\begin{equation}
\psi=G_0V\psi. \label{ls}
\end{equation}
Put $c=P\psi$. Since $V\psi=Vc$, projecting \eqref{ls} gives $c=gvc$. If $c$ were zero, then $V\psi=0$ and \eqref{ls} would give $\psi=0$. Different states therefore have different vectors $c$.

Conversely, let $c=gvc$ and define $\psi=G_0Vc$. Then $P\psi=gvc=c$, hence $V\psi=Vc$ and $\psi$ satisfies \eqref{ls}. The maps $\psi\mapsto P\psi$ and $c\mapsto G_0Vc$ are linear and inverse to each other, so the two spaces have equal dimension. A nonzero $c$ exists if and only if the determinant vanishes.

Differentiating \eqref{res} gives $G_0'=-G_0^2$. As $G_0$ is Hermitian at real $E$ in a gap,
\begin{equation}
\langle\psi|\psi\rangle=c^\dagger v\,(PG_0^2P)\,v\,c=-c^\dagger v\,g'\,v\,c .
\end{equation}
For a single channel orbital $|\alpha\rangle$, $g_\alpha'=-\lVert G_0|\alpha\rangle\rVert^2<0$. Thus $g_\alpha$ falls strictly throughout the gap and takes the value $1/v_\alpha$ at most once. The weight is $|c|^2/\langle\psi|\psi\rangle$, which is \eqref{w}.

\subsection*{Problem 3. Factorisation by symmetry}

Let one $s$ and three $p$ orbitals sit on a site about which $H_0$ has $T_d$ symmetry, and let
\begin{equation}
V=V_s|s\rangle\langle s|+V_p\sum_{i=x,y,z}|p_i\rangle\langle p_i| .
\end{equation}
Show that
\begin{equation}
\det(1-gv)=(1-V_sg_{A_1})(1-V_pg_{T_2})^3, \label{fact}
\end{equation}
with $g_{A_1}=\langle s|G_0|s\rangle$ and $g_{T_2}=\langle p_x|G_0|p_x\rangle$.

\textbf{Solution.} A unitary symmetry $S$ of $H_0$ commutes with $G_0$, so
\begin{equation}
\langle Sa|G_0|Sb\rangle=\langle a|G_0|b\rangle \label{sym}
\end{equation}
for any two orbitals. The group $T_d$ contains the half-turns about the cubic axes. The half-turn about $z$ keeps $s$ and $p_z$ and reverses $p_x$ and $p_y$. By \eqref{sym} the elements $s$--$p_x$, $s$--$p_y$, $p_x$--$p_z$ and $p_y$--$p_z$ equal their own negatives and vanish. The half-turn about $x$ removes $s$--$p_z$ and $p_x$--$p_y$ in the same way. So $g$ is diagonal.

The threefold rotation about $[111]$ permutes $p_x,p_y,p_z$ cyclically, and \eqref{sym} makes their diagonal elements equal. The determinant is then the product of four diagonal entries, which is \eqref{fact}. For nonzero strengths its zeros are given by \eqref{Td}. When the $T_2$ factor vanishes and the $A_1$ factor does not, the null space of $1-gv$ is spanned by the three $p$ orbitals, and by Problem 2 the level is threefold.

\subsection*{Problem 4. The chain and one impurity}

Take a one-band model of a semiconductor wire: an infinite chain with one orbital $|n\rangle$ per site, site energy zero and
\begin{equation}
H_0=-t\sum_n\bigl(|n\rangle\langle n+1|+|n+1\rangle\langle n|\bigr),\qquad t>0. \label{chain}
\end{equation}
For energies below the band write
\begin{equation}
E=-t\left(z+\frac1z\right),\qquad 0<z<1. \label{Ez}
\end{equation}
Show that
\begin{equation}
\langle m|G_0(E)|n\rangle=-\frac{z^{|m-n|}}{t\,(1/z-z)}, \label{g}
\end{equation}
and that one attractive impurity, $V=-U|0\rangle\langle0|$ with $U>0$, has one level below the band, at
\begin{equation}
E_1=-\sqrt{U^2+4t^2}. \label{E1}
\end{equation}

\textbf{Solution.} Bloch waves have energy $-2t\cos k$, so the band is $[-2t,2t]$. As $z$ runs from 1 to 0, \eqref{Ez} covers each energy below $-2t$ once.

By translation symmetry it suffices to find the column $g_m=\langle m|G_0|0\rangle$, which obeys
\begin{equation}
Eg_m+t(g_{m-1}+g_{m+1})=\delta_{m0}. \label{diff}
\end{equation}
Insert $g_m=Az^{|m|}$, which is square-summable. For $m\neq0$ the left side is $Az^{|m|}[E+t(z+1/z)]=0$. For $m=0$ it is $A(E+2tz)=-At(1/z-z)$, which must equal 1. This fixes $A$ and gives \eqref{g}. Since $E-H_0$ is invertible, no other square-summable solution exists.

For one impurity $r=1$, and \eqref{det} reads $-1/U=g_0$, or $t(1/z-z)=U$. The left side grows from 0 without bound as $z$ falls from 1 to 0, so there is one root for each $U>0$. Then
\begin{equation}
E^2=t^2\left(\frac1z-z\right)^2+4t^2=U^2+4t^2,
\end{equation}
and $E<0$ selects the sign in \eqref{E1}.

\subsection*{Problem 5. Two neighbouring impurities}

Place equal attractive impurities on sites 0 and 1 of the chain \eqref{chain}:
\begin{equation}
V=-U\bigl(|0\rangle\langle0|+|1\rangle\langle1|\bigr),\qquad U>0. \label{pair}
\end{equation}
The channel orbitals are $|\pm\rangle=(|0\rangle\pm|1\rangle)/\sqrt2$, even for the upper sign and odd for the lower. Show that the even channel has one level below the band for each $U>0$ and the odd channel has one if and only if $U>2t$. Show that the levels are
\begin{equation}
E_\pm=-U\mp t-\frac{t^2}{U\pm t}, \label{Epm}
\end{equation}
that their depths $B_\pm=-2t-E_\pm$ below the band edge are
\begin{equation}
B_+=\frac{U^2}{U+t},\qquad B_-=\frac{(U-2t)^2}{U-t}, \label{B}
\end{equation}
and that $E_+<E_1$ for each $U>0$, while $E_1<E_-$ when the odd level exists.

\textbf{Solution.} The reflection $n\mapsto1-n$ commutes with $H_0$, keeps $|+\rangle$ and reverses $|-\rangle$. By \eqref{sym} the element $\langle+|G_0|-\rangle$ vanishes. In both channels $v_\pm=-U$. From \eqref{g},
\begin{equation}
g_\pm=g_0\pm g_1=-\frac{1\pm z}{t(1/z-z)}=-\frac{z}{t(1\mp z)}. \label{gpm}
\end{equation}
The determinant is $(1+Ug_+)(1+Ug_-)$, and \eqref{tau} becomes
\begin{equation}
\tau_\pm=\frac{-U}{1+Ug_\pm}=\frac{-Ut(1\mp z)}{t-(U\pm t)z}. \label{taupm}
\end{equation}
The zeros of the determinant are the poles of $\tau_\pm$:
\begin{equation}
z_\pm=\frac{t}{U\pm t}. \label{zpm}
\end{equation}
A bound state needs $0<z_\pm<1$. The even root satisfies this for each $U>0$. The odd root does so if and only if $U-t>t$, that is, $U>2t$. Inserting \eqref{zpm} in \eqref{Ez} gives \eqref{Epm}. Subtracting from $-2t$ and completing the square gives
\begin{equation}
B_\pm=\frac{(U\pm t)^2-2t(U\pm t)+t^2}{U\pm t}=\frac{(U\pm t-t)^2}{U\pm t},
\end{equation}
which is \eqref{B}. Above the band $E-H_0$ is positive, so $g_\pm>0$, and neither number can equal $-1/U$: the attractive pair has no level there.

For the order of the levels, note that $g_1<0$ below the band, hence $g_+<g_0<g_-$ at equal energy. At $E_1$ one has $g_0=-1/U$, so $g_+<-1/U<g_-$. By Problem 2 both functions fall with energy. The even one therefore passes $-1/U$ below $E_1$, and the odd one, if it reaches this value, does so above $E_1$.

\subsection*{Problem 6. Weights and numerical levels}

Show that each bound state of the pair has the weight
\begin{equation}
w_\pm=1-z_\pm^2 \label{wpm}
\end{equation}
on the two impurity sites together. Evaluate the levels for a model wire with assumed hopping $t=0.5$ eV and two assumed impurity strengths, $U=1.4$ eV and $U=0.8$ eV.

\textbf{Solution.} By \eqref{psi} and \eqref{g} the amplitude outside the pair changes by a factor $z_\pm$ per site. If each impurity site carries the probability $p$, both sides together give
\begin{equation}
1=2p\,(1+z_\pm^2+z_\pm^4+\dots)=\frac{2p}{1-z_\pm^2},
\end{equation}
and $w_\pm=2p$ is \eqref{wpm}. The derivative formula \eqref{w} gives the same value.

The odd level requires $U>2t$, here a strength above 1.00 eV. The band edge lies at $-1.000$ eV. The stronger pair exceeds the threshold and has two levels:

\begin{center}
\begin{tabular}{lccc}
Channel & $E_\pm$ (eV) & $B_\pm$ (eV) & $w_\pm$\\
\hline
even & $-2.032$ & 1.032 & 0.931\\
odd & $-1.178$ & 0.178 & 0.691
\end{tabular}
\end{center}

One impurity of the same strength has its level at $E_1=-1.720$ eV, between the two. The odd state is the shallower one and has the smaller weight on the impurities.

The weaker pair lies below the threshold. Its even level is at $-1.492$ eV, a depth of 0.492 eV, and its odd channel has no bound state.